# Terahertz Emission from Ultrafast Inverse-Spin-Hall Current in a Thin Bilayer: verification in Python

```python
"""
Terahertz field of a thin ferromagnet / heavy-metal film driven by a spin current.

Result under test, time factor exp(-i w t):
    E(w) = - Z0 * theta * L(w) * j0(w) / (n1 + n2 + Z0*G)
    L(w) = lam_w * tanh(d / (2 lam_w)),   lam_w = lam / sqrt(1 - i w tau_s)
j0     spin current entering the heavy metal at z = 0, in charge units (A/m^2)
theta  spin Hall angle;  lam, tau_s, D  spin diffusion length, lifetime, diffusivity
d      heavy-metal thickness;  G  sheet conductance of the whole film
n1, n2 refractive indices of substrate and air;  Z0  impedance of free space
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq, minimize_scalar

c = const.c
e = const.e
Z0 = const.mu_0 * c
nm, fs, THz = 1e-9, 1e-15, 1e12

# Rough typical values for CoFeB/Pt on fused silica
d_F, d_N = 3 * nm, 3 * nm
sig_F, sig_N = 0.7e6, 3.0e6
lam, D, theta = 1.5 * nm, 1.5e-4, 0.1
n_sub, n_air = 2.0, 1.0
j_peak, t0 = 1e13, 100 * fs
tau_s = lam**2 / D
w1 = 2 * np.pi * THz


def lam_w(w):
    return lam / np.sqrt(1 - 1j * w * tau_s)


def eff_length(w, d=d_N):
    return lam_w(w) * np.tanh(d / (2 * lam_w(w)))


def impedance(n1, n2, d=d_N, sN=sig_N):
    return Z0 / (n1 + n2 + Z0 * (sig_F * d_F + sN * d))


def spin_resistance(w, d=d_N):
    return lam_w(w) / np.tanh(d / lam_w(w)) / sig_N


# ---- Spin diffusion by finite volumes: profile and spin resistance at 1 THz
cells = 60
dz = d_N / cells
A = np.zeros((cells, cells))
for i in range(cells - 1):
    A[i, i] -= D / dz**2
    A[i, i + 1] += D / dz**2
    A[i + 1, i + 1] -= D / dz**2
    A[i + 1, i] += D / dz**2
A -= np.eye(cells) / tau_s
b = np.zeros(cells)
b[0] = 1 / dz
s = np.linalg.solve(-1j * w1 * np.eye(cells) - A, b)
flux = -D * np.diff(s) / dz
z_face = dz * np.arange(1, cells)
profile = np.sinh((d_N - z_face) / lam_w(w1)) / np.sinh(d_N / lam_w(w1))
assert np.max(abs(flux - profile)) < 1e-3
surface_density = s[0] + dz / (2 * D)
R_numeric = surface_density * D / sig_N
assert abs(R_numeric / spin_resistance(w1) - 1) < 1e-3

# ---- Spin diffusion in time (Crank-Nicolson) against the transfer function
dt = 0.25 * fs
t = dt * np.arange(16000)
j0 = j_peak * (t / t0) * np.exp(1 - t / t0)
left = np.linalg.inv(np.eye(cells) - A * dt / 2)
step = left @ (np.eye(cells) + A * dt / 2)
push = left @ b * dt
s = np.zeros(cells)
J_pde = np.zeros(len(t))
for k in range(1, len(t)):
    s = step @ s + push * (j0[k] + j0[k - 1]) / 2
    J_pde[k] = theta * (dz * j0[k] / 2 + D * (s[0] - s[-1]))
w_grid = 2 * np.pi * np.fft.rfftfreq(len(t), dt)
# numpy's transform has the opposite sign of i, hence the conjugate
J_t = np.fft.irfft(np.fft.rfft(j0) * np.conj(theta * eff_length(w_grid)), len(t))
assert np.max(abs(J_t - J_pde)) < 2e-3 * np.max(J_pde)
x = d_N / (2 * lam)
delay = tau_s * (0.5 - x / np.sinh(2 * x))
delay_pde = np.sum(t * J_pde) / np.sum(J_pde) - np.sum(t * j0) / np.sum(j0)
assert abs(delay_pde / delay - 1) < 0.01


# ---- Maxwell's equations through two layers of finite thickness
def layered(freq, n1, n2, d=d_N, steps=80):
    """Returns field at air face, and shares of source work: medium 1, 2, heat."""
    w = 2 * np.pi * freq
    k0 = w / c
    lw = lam_w(w)

    def source(z):
        return theta * j_peak * np.sinh((d - z) / lw) / np.sinh(d / lw)

    # columns: source-free solution, solution with source; rows: E and Z0*H
    Y = np.array([[1, 0], [-n1, 0]], dtype=complex)
    layers = []
    for start, thick, sig, active in ((-d_F, d_F, sig_F, 0), (0.0, d, sig_N, 1)):
        h = thick / steps

        def rhs(z, Y):
            drive = np.array([0, active * source(z)])
            dH = -Z0 * drive + (-Z0 * sig + 1j * k0) * Y[0]
            return np.array([1j * k0 * Y[1], dH])

        zs, fields = [start], [Y[0]]
        for m in range(steps):
            z = start + m * h
            a1 = rhs(z, Y)
            a2 = rhs(z + h / 2, Y + h / 2 * a1)
            a3 = rhs(z + h / 2, Y + h / 2 * a2)
            a4 = rhs(z + h, Y + h * a3)
            Y = Y + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
            zs.append(z + h)
            fields.append(Y[0])
        layers.append((np.array(zs), np.array(fields), sig))
    amp = (n2 * Y[0, 1] - Y[1, 1]) / (Y[1, 0] - n2 * Y[0, 0])
    heat = 0.0
    for zs, f, sig in layers:
        E = amp * f[:, 0] + f[:, 1]
        heat += 0.5 * sig * simpson(abs(E)**2, x=zs)
    work = -0.5 * simpson(np.real(np.conj(source(zs)) * E), x=zs)
    E_left = amp
    E_right = E[-1]
    shares = np.array([n1 * abs(E_left)**2 / (2 * Z0),
                       n2 * abs(E_right)**2 / (2 * Z0), heat]) / work
    return E_right, shares


def thin_field(freq, n1, n2):
    w = 2 * np.pi * freq
    return -impedance(n1, n2) * theta * eff_length(w) * j_peak


G = sig_F * d_F + sig_N * d_N
for n1, n2 in ((1.0, 1.0), (n_sub, n_air), (3.4, 2.0)):
    E_full, shares = layered(THz, n1, n2)
    assert abs(E_full / thin_field(THz, n1, n2) - 1) < 2e-3
    expected = np.array([n1, n2, Z0 * G]) / (n1 + n2 + Z0 * G)
    assert np.max(abs(shares - expected)) < 2e-3
E_3, _ = layered(3 * THz, n_sub, n_air)
thin_error = abs(E_3 / thin_field(3 * THz, n_sub, n_air) - 1)
_, shares = layered(THz, n_sub, n_air)

# ---- Best heavy-metal thickness at fixed injected current
ell = (n_sub + n_air + Z0 * sig_F * d_F) / (Z0 * sig_N)
d_best = brentq(lambda d: np.sinh(d / lam) - (d + ell) / lam, 0.1 * nm, 20 * nm)
scan = minimize_scalar(
    lambda q: -abs(layered(0.1 * THz, n_sub, n_air, q * nm)[0]) / 1e4,
    bounds=(1.5, 7), method="bounded", options={"xatol": 1e-4})
assert abs(scan.x * nm / d_best - 1) < 5e-3

# ---- Best thickness when a spin voltage drives the interface
R_i = 0.5e-15


def best_thickness(energy_shared):
    def negative_field(q):
        d = q * nm
        drive = 1 / (R_i + spin_resistance(0, d).real)
        if energy_shared:
            drive /= (d_F + d)
        f = impedance(n_sub, n_air, d) * eff_length(0, d).real * drive
        return -f / reference
    reference = impedance(n_sub, n_air) * eff_length(0).real / R_i
    if energy_shared:
        reference /= (d_F + d_N)
    return minimize_scalar(negative_field, bounds=(0.3, 15), method="bounded").x


# ---- Ballistic correction: many-direction kinetic equation, steady state
def kinetic_length(v, directions=16):
    """Integrated spin current over injected spin current, same D and tau_s."""
    mu, wt = np.polynomial.legendre.leggauss(directions)
    tau_tot = 3 * D / v**2
    scatter_back = 1 / tau_tot - 1 / tau_s
    M = (-np.eye(directions) / tau_tot
         + scatter_back * np.outer(np.ones(directions), wt) / 2)
    M = M / (v * mu[:, None]) * nm
    kap, vec = np.linalg.eig(M)
    thick = d_N / nm
    growing = kap.real > 0
    at0 = np.exp(np.where(growing, -kap * thick, 0))
    atd = np.exp(np.where(growing, 0, kap * thick))
    rows, right = [], []
    for i in range(directions):
        if mu[i] > 0:
            rows.append(vec[i] * at0)
            right.append(1.0)
            rows.append((vec[i] - vec[directions - 1 - i]) * atd)
            right.append(0.0)
    coef = np.linalg.solve(np.array(rows), np.array(right))
    mode_flux = (wt * mu) @ vec
    total = np.sum(coef * mode_flux * (atd - at0) / kap).real * nm
    return total / np.sum(coef * mode_flux * at0).real


L0 = eff_length(0).real
v_F = 4e5
tau_p = 3 * D / v_F**2
mean_free_path = v_F * tau_p
v_short = 3 * D / (0.02 * lam)      # mean free path of 0.02 lam
assert abs(kinetic_length(v_short) / L0 - 1) < 0.01
ballistic_ratio = kinetic_length(v_F) / L0

# ---- Worked example
Z = impedance(n_sub, n_air)
E_t = -Z * J_t
E_peak = np.max(abs(E_t))
fluence_air = n_air / Z0 * np.sum(E_t**2) * dt


def spectrum(freq):
    w = 2 * np.pi * freq
    pulse = np.sum(j0 * np.exp(1j * w * t)) * dt
    return Z * theta * abs(eff_length(w) * pulse)


f_half = brentq(lambda f: spectrum(f) - spectrum(0.0) / 2, 0.1 * THz, 5 * THz)

# ---- Sizes of neglected effects
absorbed = 1.0                       # J/m^2, i.e. 0.1 mJ/cm^2
atoms = 6.6e28                       # per m^3, rough
heating = absorbed / ((d_F + d_N) * 3 * atoms * const.k)
temp_coeff = 2e-3                    # 1/K, rough for a thin Pt film
hot_ratio = impedance(n_sub, n_air, sN=sig_N / (1 + temp_coeff * heating)) / Z
mu_B = const.physical_constants["Bohr magneton"][0]
M_s = 1.2e6
drained = np.sum(j0) * dt / e / (M_s * d_F / mu_B)
R_N = spin_resistance(0).real
dos = sig_N / (e**2 * D) * e / atoms
spot, sub_thick = 2.5e-3, 0.5e-3
rayleigh = np.pi * spot**2 * THz / c
echo = 2 * n_sub * sub_thick / c


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("CoFeB thickness", d_F / nm, "nm")
show("Pt thickness", d_N / nm, "nm")
show("CoFeB conductivity", sig_F / 1e6, "MS/m")
show("Pt conductivity", sig_N / 1e6, "MS/m")
show("spin diffusion length", lam / nm, "nm")
show("diffusivity", D * 1e4, "cm2/s")
show("spin lifetime", tau_s / fs, "fs")
show("spin Hall angle", theta)
show("substrate index", n_sub)
show("air index", n_air)
show("peak injected spin current", j_peak, "A/m2")
show("pulse time t0", t0 / fs, "fs")
show("effective length L(0)", L0 / nm, "nm")
show("|L(1 THz)|/L(0)", abs(eff_length(w1)) / L0, "", 5)
show("mean delay by diffusion, formula", delay / fs, "fs")
show("mean delay by diffusion, simulated", delay_pde / fs, "fs")
show("sheet conductance G", G * 1e3, "mS")
show("Z0*G", Z0 * G)
show("impedance Z", Z, "ohm")
show("peak sheet current", np.max(J_t), "A/m")
show("peak field at film", E_peak / 1e5, "kV/cm")
show("half-amplitude frequency", f_half / THz, "THz")
show("fluence radiated into air", fluence_air * 1e5, "nJ/cm2", 3)
show("work share, substrate", shares[0])
show("work share, air", shares[1])
show("work share, Joule heat", shares[2])
for name, n1, n2 in (("free-standing", 1, 1), ("silica both sides", 2, 2),
                     ("index 3.4 and air", 3.4, 1)):
    show(f"peak field, {name}", E_peak * impedance(n1, n2) / Z / 1e5, "kV/cm")
show("length ell", ell / nm, "nm")
show("best Pt thickness, fixed current", d_best / nm, "nm")
show("same, from layered Maxwell scan", scan.x, "nm")
show("interface spin resistance", R_i * 1e15, "fohm m2", 3)
show("Pt spin resistance", R_N * 1e15, "fohm m2", 3)
show("peak spin voltage needed", j_peak * (R_i + R_N) * 1e3, "mV", 3)
show("best Pt thickness, fixed spin voltage", best_thickness(False), "nm", 3)
show("same, pump energy shared by film", best_thickness(True), "nm", 3)
show("implied Pt density of states", dos, "per eV and atom", 3)
show("Pt Fermi velocity (rough)", v_F, "m/s", 2)
show("mean free path", mean_free_path / nm, "nm", 3)
show("kinetic L / diffusive L", ballistic_ratio, "", 3)
show("Drude lag w*tau at 1 THz", w1 * tau_p, "", 2)
show("thin-film error at 3 THz", thin_error * 100, "%", 2)
show("spin Hall reaction, upper size", theta**2 * Z * sig_N * d_N * 100, "%", 2)
show("absorbed pump fluence", absorbed * 0.1, "mJ/cm2", 2)
show("lattice heating", heating, "K", 2)
show("field change by hot Pt resistance", (hot_ratio - 1) * 100, "%", 2)
show("CoFeB magnetization (rough)", M_s / 1e6, "MA/m", 2)
show("moment drained from CoFeB", drained * 100, "%", 2)
show("pump spot radius", spot * 1e3, "mm", 2)
show("Rayleigh length at 1 THz", rayleigh * 1e3, "mm", 2)
show("substrate thickness", sub_thick * 1e3, "mm", 2)
show("first substrate echo after", echo * 1e12, "ps", 3)
print("finished without a failed check")
```

Running it gives:

```
CoFeB thickness: 3 nm
Pt thickness: 3 nm
CoFeB conductivity: 0.7 MS/m
Pt conductivity: 3 MS/m
spin diffusion length: 1.5 nm
diffusivity: 1.5 cm2/s
spin lifetime: 15 fs
spin Hall angle: 0.1
substrate index: 2
air index: 1
peak injected spin current: 1e+13 A/m2
pulse time t0: 100 fs
effective length L(0): 1.142 nm
|L(1 THz)|/L(0): 0.99966
mean delay by diffusion, formula: 3.364 fs
mean delay by diffusion, simulated: 3.362 fs
sheet conductance G: 11.1 mS
Z0*G: 4.182
impedance Z: 52.46 ohm
peak sheet current: 1141 A/m
peak field at film: 0.5987 kV/cm
half-amplitude frequency: 1.59 THz
fluence radiated into air: 0.176 nJ/cm2
work share, substrate: 0.2785
work share, air: 0.1392
work share, Joule heat: 0.5823
peak field, free-standing: 0.6956 kV/cm
peak field, silica both sides: 0.5255 kV/cm
peak field, index 3.4 and air: 0.501 kV/cm
length ell: 3.354 nm
best Pt thickness, fixed current: 3.291 nm
same, from layered Maxwell scan: 3.291 nm
interface spin resistance: 0.5 fohm m2
Pt spin resistance: 0.519 fohm m2
peak spin voltage needed: 10.2 mV
best Pt thickness, fixed spin voltage: 3.47 nm
same, pump energy shared by film: 2.31 nm
implied Pt density of states: 1.89 per eV and atom
Pt Fermi velocity (rough): 4e+05 m/s
mean free path: 1.12 nm
kinetic L / diffusive L: 0.999
Drude lag w*tau at 1 THz: 0.018
thin-film error at 3 THz: 0.00095 %
spin Hall reaction, upper size: 0.47 %
absorbed pump fluence: 0.1 mJ/cm2
lattice heating: 61 K
field change by hot Pt resistance: 5.4 %
CoFeB magnetization (rough): 1.2 MA/m
moment drained from CoFeB: 4.4 %
pump spot radius: 2.5 mm
Rayleigh length at 1 THz: 65 mm
substrate thickness: 0.5 mm
first substrate echo after: 6.67 ps
finished without a failed check
```
